# How a Jahn-Teller doublet in diamond responds to coupling, stiffness, stress and site geometry

An NV centre in diamond consists of a nitrogen atom next to a vacancy. Three equivalent carbon atoms also border the vacancy, and the axis from the nitrogen atom to the vacancy is a threefold axis. The excited state labelled $^3E$ has two orbital states of equal energy when the carbon atoms keep this symmetry. A displacement that breaks the symmetry splits the pair and lowers one member.

Three quantities describe the outcome: the size of the distortion, the energy gained by it, and the gap to the upper member of the pair at fixed nuclei. The question is how each of them changes when one condition is altered.

## The model and its conventions

Let $q_1,q_2,q_3$ be the displacements of the three carbon atoms, each measured radially outwards from the centre of the vacancy. The symmetric part is set to zero, so $q_1+q_2+q_3=0$. Two coordinates remain:

$$Q_x=\frac{2q_1-q_2-q_3}{\sqrt6},\qquad Q_y=\frac{q_2-q_3}{\sqrt2}.$$

With $Q_x=\rho\cos\varphi$ and $Q_y=\rho\sin\varphi$, the displacements are

$$q_1=\sqrt{\tfrac23}\,\rho\cos\varphi,\qquad q_{2,3}=\sqrt{\tfrac23}\,\rho\cos\!\left(\varphi\mp\tfrac{2\pi}{3}\right),$$

and $\rho^2=q_1^2+q_2^2+q_3^2$. At $\varphi=0$ atom 1 moves outwards by $\sqrt{2/3}\,\rho$, and the other two move inwards by half as much.

The model keeps this one pair of coordinates, a harmonic restoring energy and a linear coupling. Spin-orbit and spin-spin terms are left out, and the nuclei are treated as fixed at each geometry. In the basis of the two orbital states the energy matrix is

$$H=\frac{K\rho^2}{2}\begin{pmatrix}1&0\\0&1\end{pmatrix}+F\begin{pmatrix}Q_x&Q_y\\Q_y&-Q_x\end{pmatrix},\qquad K>0,\;F>0.$$

The zero of energy is the degenerate pair at $\rho=0$. The second matrix has trace zero and determinant $-\rho^2$, so its eigenvalues are $\pm\rho$. The two energy sheets are therefore

$$E_\pm(\rho)=\frac{K\rho^2}{2}\pm F\rho.$$

They touch at $\rho=0$, where they form a conical intersection. On the lower sheet, the condition $K\rho-F=0$ gives

$$\rho_0=\frac FK,\qquad E_{JT}=-E_-(\rho_0)=\frac{F^2}{2K}=\frac{K\rho_0^2}{2}.$$

At the same geometry the upper sheet lies at $E_+(\rho_0)=3E_{JT}$. The vertical gap, taken without moving the nuclei, is

$$\Delta=E_+(\rho_0)-E_-(\rho_0)=2F\rho_0=4E_{JT}.$$

None of these results contains $\varphi$. The minimum is thus a circular trough of radius $\rho_0$, and the distortion has a definite size without a preferred direction.

The values of $F$ and $K$ belong to the chosen normalisation of $\rho$. If the coordinate is replaced by $\rho'=c\rho$, the constants become $F'=F/c$ and $K'=K/c^2$. The ratio $F^2/K$ keeps its value, and so do $E_{JT}$ and $\Delta$.

## The starting point

The model centre has an assumed coupling $F$ of 1.2 eV/Å and an assumed stiffness $K$ of 20 eV/Å². The formulas then give:

- distortion $\rho_0$: 0.0600 Å
- outward displacement of atom 1 at $\varphi=0$: 0.0490 Å
- inward displacement of atoms 2 and 3 at $\varphi=0$: 0.0245 Å
- stabilisation energy $E_{JT}$: 36.0 meV
- vertical gap $\Delta$: 144 meV

These numbers describe the model centre, since they rest on the assumed $F$ and $K$.

## The question

Starting from this centre each time, predict the sign and size of the change in $\rho_0$, $E_{JT}$ and $\Delta$ for the following cases.

1. The coupling $F$ is multiplied by 1.1, with $K$ fixed.
2. The stiffness $K$ is multiplied by 1.1, with $F$ fixed.
3. The stiffness $K$ is multiplied by 1.1, with the distortion $\rho_0$ fixed.
4. A uniaxial tension of 1 GPa is applied at right angles to the threefold axis. It is then replaced by a compression of equal size.
5. The three-neighbour site is replaced by an octahedral site with six bonds, with $F$ and $K$ fixed.

## Change 1: stronger coupling

**Reasoning.** $F$ is the outward force that the lower electronic state exerts along $\rho$. A larger force against the same spring gives a proportionally larger distortion. The energy gained grows faster, because the force is larger and also acts over a longer path. The gap is the splitting per unit distortion, $2F$, times the distortion, so it too receives the factor twice. All three quantities rise, the distortion linearly and the two energies quadratically.

**Calculation.** With $F\to gF$,

$$\rho_0\to g\rho_0,\qquad E_{JT}\to g^2E_{JT},\qquad \Delta\to g^2\Delta.$$

The distortion becomes 0.0660 Å, the stabilisation energy 43.6 meV and the gap 174 meV. The distortion rises by 10.0 percent and each energy by 21.0 percent. A first-order estimate, twice the fractional rise of $F$, would give 20.0 percent for the energies. The difference is the square of the fractional rise.

## Change 2: stiffer surroundings at fixed coupling

**Reasoning.** The formula $E_{JT}=K\rho_0^2/2$ seems to say that a larger $K$ raises the stabilisation energy. That reading holds $\rho_0$ fixed, whereas here the force is fixed. The same force now meets a stiffer spring, so the atoms move less. The elastic cost at the minimum is $F\rho_0/2$ and the electronic gain is $F\rho_0$. Both shrink with $\rho_0$, and so does their difference. All three quantities fall, by the same factor.

**Calculation.** With $K\to gK$,

$$\rho_0\to\frac{\rho_0}{g},\qquad E_{JT}\to\frac{E_{JT}}{g},\qquad \Delta\to\frac{\Delta}{g}.$$

The new values are 0.0545 Å, 32.7 meV and 131 meV. Each quantity falls by 9.09 percent.

For small changes of both constants, the first two cases combine into

$$\frac{\delta\rho_0}{\rho_0}=\frac{\delta F}{F}-\frac{\delta K}{K},\qquad
\frac{\delta E_{JT}}{E_{JT}}=\frac{\delta\Delta}{\Delta}=2\,\frac{\delta F}{F}-\frac{\delta K}{K}.$$

## Change 3: stiffer surroundings at fixed distortion

**Reasoning.** If the spring stiffens and the atoms still settle at the same $\rho_0$, the outward force must have grown in proportion. The coupling therefore rises together with $K$. The elastic cost at the unchanged geometry is larger by this factor, and so is the electronic gain. Both energies rise linearly.

**Calculation.** Fixed $\rho_0=F/K$ requires $F\to gF$ when $K\to gK$. Then

$$E_{JT}\to\frac{(gF)^2}{2gK}=gE_{JT},\qquad \Delta\to g\Delta.$$

The distortion stays at 0.0600 Å, while the stabilisation energy becomes 39.6 meV and the gap 158 meV. Changes 2 and 3 apply the same factor to $K$ and give energy shifts of opposite sign. A prediction about stiffness is therefore incomplete until it says what is held fixed.

## Change 4: uniaxial stress

### From stress to electronic splitting

Let the threefold axis be $[111]$. The stress $\sigma$, positive for tension, acts along $u=[1\bar10]$. The third perpendicular direction is $v=[11\bar2]$. Atom 1 is the carbon neighbour in the plane of $v$ and $[111]$, which is a mirror plane of the unstressed centre. The stress preserves this plane, so its splitting of the doublet enters the diagonal of the energy matrix.

For a cubic crystal in linear elasticity, the strains along the cube axes are

$$\varepsilon_{11}=\varepsilon_{22}=\frac{(S_{11}+S_{12})\sigma}{2},\qquad \varepsilon_{33}=S_{12}\sigma,\qquad \varepsilon_{12}=-\frac{S_{44}\sigma}{4},$$

where $S_{ij}$ are the elastic compliances and $\varepsilon_{12}$ is the tensor shear strain. Projection on $u$ and $v$ gives

$$\varepsilon_{uu}=\varepsilon_{11}-\varepsilon_{12},\qquad \varepsilon_{vv}=\frac{\varepsilon_{11}+\varepsilon_{12}+2\varepsilon_{33}}{3}.$$

With $S_{11}-S_{12}=1/(C_{11}-C_{12})$ and $S_{44}=1/C_{44}$, the difference is

$$\varepsilon_{uu}-\varepsilon_{vv}=\frac{\sigma}{3}\left(\frac1{C_{11}-C_{12}}+\frac1{C_{44}}\right).$$

The compiled values for diamond at 300 K, listed by the Ioffe Institute, are $C_{11}$ = 1079 GPa, $C_{12}$ = 124 GPa and $C_{44}$ = 578 GPa. At the stated tension the strain difference is 9.26 × 10⁻⁴.

The model takes the diagonal electronic term as $+s$ and $-s$, with

$$s=\frac{\Xi}{2}(\varepsilon_{uu}-\varepsilon_{vv}),$$

and an assumed deformation constant $\Xi$ of 5 eV. Other strain components are assumed not to split the doublet. The coordinates $Q_x,Q_y$ are measured from the positions that the atoms of the stressed crystal would take without the force from the doublet. $F$ and $K$ keep their values. Under tension, $s$ is 2.31 meV.

### Reasoning

One might expect the stress to pull the minimum to a larger distortion. Along $Q_x$, however, the stress shifts the electronic energy by a constant and leaves its slope unchanged. The slope is the force, and the spring is the same, so the size of the distortion stays the same.

What moves is the conical intersection. It sits where the electronic splitting vanishes, now at $Q_x=-s/F$. For tension the lowest minimum lies on the opposite side, at $Q_x=+\rho_0$. The distance between the two has grown by $s/F$, and the gap is $2F$ times this distance. The gap must rise, linearly in the stress.

Compression reverses $s$. The intersection moves to the other side, and the lowest minimum moves to $Q_x=-\rho_0$. The distance between them is the same as under tension, so the gap rises again by the same amount.

### Calculation

The sheets under stress are

$$E_\pm=\frac{K\rho^2}{2}\pm\sqrt{(FQ_x+s)^2+F^2Q_y^2}.$$

At fixed $\rho$ the square root is the length of a sum of two vectors with lengths $F\rho$ and $|s|$. It is largest, at $F\rho+|s|$, when they are parallel. The best direction is therefore $\varphi=0$ for $s>0$ and $\varphi=\pi$ for $s<0$. Along it, the lower sheet is

$$E_-=\frac{K\rho^2}{2}-F\rho-|s|.$$

Its minimum is at $\rho_0=F/K$, as before. The lower state at $\rho=0$ has energy $-|s|$, and the minimum has energy $-|s|-E_{JT}$. The energy gained by distorting is thus still $E_{JT}$. The gap becomes

$$\Delta_s=2(F\rho_0+|s|)=4E_{JT}+2|s|.$$

This is 149 meV, a rise of 4.63 meV or 3.21 percent. The intersection has moved by 0.00193 Å.

The trough has also lost its equal energies. At radius $\rho_0$ and for $|s|<2E_{JT}$, which the model satisfies, the point opposite the minimum lies at $-E_{JT}+|s|$. It is higher than the minimum by $2|s|$, and its gap is $4E_{JT}-2|s|$, or 139 meV. A reduced gap thus belongs to the unfavourable side of the trough.

Tension and compression can be told apart by the direction of the distortion. At the minimum under tension, atom 1 moves outwards and the other two inwards. Under compression, atom 1 moves inwards and the other two outwards.

## Change 5: an octahedral site

**Reasoning.** Consider a model metal site in an oxide, with six equivalent bonds and an orbital doublet coupled linearly to a pair of bond-stretching coordinates. Let $\rho^2$ be the sum of the six squared bond changes, and let $F$ and $K$ have the same values as before. The sheets are then the same functions of $\rho$, so $\rho_0$, $E_{JT}$ and $\Delta$ do not change. The same $\rho_0$ is now shared among six bonds instead of three displacements, so the largest individual change must be smaller.

**Calculation.** Take the distortion that lengthens two axial bonds by $d$ and shortens four equatorial bonds by $d/2$. Then

$$\rho^2=2d^2+4\left(\frac d2\right)^2=3d^2,$$

so the axial change is $+\rho/\sqrt3$ and the equatorial change is $-\rho/(2\sqrt3)$. At $\rho_0$ the axial bonds lengthen by 0.0346 Å and the equatorial bonds shorten by 0.0173 Å. Compared with the outward displacement of atom 1 in the three-neighbour site, the axial change is smaller by the factor

$$\frac{1/\sqrt3}{\sqrt{2/3}}=\frac1{\sqrt2}.$$

To convert a bond change into an energy, the geometry factor must therefore match the site. Inserting the octahedral factor for the three-neighbour centre would turn a given displacement $d$ into $\rho^2=3d^2$ instead of $3d^2/2$, and would double the inferred $E_{JT}=K\rho^2/2$.

## The responses side by side

| Case | $\rho_0$ (Å) | $E_{JT}$ (meV) | Vertical gap (meV) |
|---|---|---|---|
| Starting point | 0.0600 | 36.0 | 144 |
| 1. Larger $F$ | 0.0660 | 43.6 | 174 |
| 2. Larger $K$, fixed $F$ | 0.0545 | 32.7 | 131 |
| 3. Larger $K$, fixed $\rho_0$ | 0.0600 | 39.6 | 158 |
| 4. Tension or compression | 0.0600 | 36.0 | 149 |
| 5. Octahedral site | 0.0600 | 36.0 | 144 |

In every row except that of case 4, the gap is four times the stabilisation energy. Under stress the ratio is $4+2|s|/E_{JT}$, here 4.13. Within this model, a ratio above 4 at the minimum signals a splitting that was present before the atoms moved.

## A combined exercise

The stiffness is raised as in change 2, which lowers the gap. What tension along $u$ brings the gap back to its starting value, and does it also restore the distortion?

**Reasoning.** Stress raises the gap at the minimum, so a suitable tension can make up the loss. It leaves $F/K$ alone, however, so the distortion stays at its reduced value.

**Solution.** The missing gap is $4E_{JT}(1-1/g)$, with $E_{JT}$ the starting value. It must equal $2s=\Xi(\varepsilon_{uu}-\varepsilon_{vv})$. Solving for the stress gives

$$\sigma=\frac{12\,E_{JT}\,(1-1/g)}{\Xi\left[\dfrac1{C_{11}-C_{12}}+\dfrac1{C_{44}}\right]}.$$

For the model centre this is 2.83 GPa. The gap is again 144 meV, but the distortion is 0.0545 Å and the stabilisation energy 32.7 meV, as in change 2. Two centres with equal vertical gaps can therefore differ in both distortion and stabilisation energy.